**Forward momentum of the photoelectron from hydrogenic 1s**

To first order in 1/c, the photoelectron distribution carries the factor 1 + 4(v/c) cos θ, where v is the electron speed, c the speed of light and θ the angle between the electron and photon momenta. The mean forward electron momentum is (8/5)E/c and the mean ion momentum is (I − 3E/5)/c, with E the electron kinetic energy and I the binding energy. The program asserts that the closed Coulomb amplitude agrees with direct quadrature, and that the final state agrees with its partial-wave sum. It also asserts that p–d interference, computed from Coulomb radial functions, gives the coefficient 4 at four photon energies. For a 500 eV photon on hydrogen, the output shows a mean electron momentum of about 778 eV/c and a mean ion momentum of about −278 eV/c in the first-order formula. The ion's mean motion changes from forwards to backwards at a photon energy of 36.28 eV. Doubling c reduces the relative remainder beyond first order in the mean electron momentum by a factor of 4.000, within a nonrelativistic model that omits relativistic corrections of the same order.

## Numerical check

```python
"""Photoionisation of hydrogenic 1s with first-order retardation.

Result under test (atomic units, infinitely heavy nucleus):
  angular distribution ~ (eps.p)^2 [1 + 4 (v/c) cos(theta)],
  mean forward electron momentum = (8/5) E/c,
  mean ion momentum = (I - 3E/5)/c, backwards only for E > 5I/3.
Symbols: Z nuclear charge, p = v electron momentum, E = p^2/2,
I = Z^2/2 binding energy, omega = E + I photon energy,
k = omega/c photon momentum, theta angle between p and k,
eps polarisation (perpendicular to k), eta = Z/p.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.optimize import minimize_scalar
from scipy.special import j0, j1

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
C_AU = 1.0 / const.fine_structure
BINDING_EV = HARTREE_EV / 2


def gauss(n, low, high):
    x, w = np.polynomial.legendre.leggauss(n)
    return low + (high - low) * (x + 1) / 2, w * (high - low) / 2


class DirectAmplitude:
    """Integral of conj(final state) exp(ik.r) eps.grad exp(-Zr).

    Parabolic coordinates u = r+z, w = r-z with z along p.  The constant
    norm of the final state is left out; eta = 0 gives a plane wave.
    The polarisation lies in the plane of p and k.
    """

    def __init__(self, p, Z, eta):
        self.Z = Z
        x, weight = gauss(300, 0.0, 60.0 / Z)
        hyper = np.array([complex(mp.hyp1f1(1j * eta, 1, 1j * p * s))
                          for s in x])
        damping = np.exp(-Z * x / 2)
        self.x = x
        self.left = weight * damping * np.exp(-0.5j * p * x) * hyper
        self.right = weight * damping * np.exp(0.5j * p * x)
        self.rho = np.sqrt(np.outer(x, x))
        self.z = (x[:, None] - x[None, :]) / 2

    def __call__(self, k, theta):
        k_perp, k_par = k * np.sin(theta), k * np.cos(theta)
        eps_x, eps_z = np.cos(theta), -np.sin(theta)
        kernel = (1j * eps_x * self.rho * j1(k_perp * self.rho)
                  + eps_z * self.z * j0(k_perp * self.rho))
        left = self.left * np.exp(0.5j * k_par * self.x)
        right = self.right * np.exp(-0.5j * k_par * self.x)
        return -np.pi * self.Z * (left @ kernel @ right)


def closed_amplitude(p, Z, eta, k, theta):
    a = 1j * eta
    eps_dot_p = -p * np.sin(theta)
    A = p**2 + k**2 - 2 * p * k * np.cos(theta) + Z**2
    A_plus_B = k**2 - (p + 1j * Z)**2
    return (8j * np.pi * Z * (1 - a) * eps_dot_p
            * A**(a - 2) * A_plus_B**(-a))


# Closed amplitude against direct integration, with deliberately large k.
largest_error = 0.0
for p_test, Z_test, k_test in ((1.3, 1.0, 0.5), (2.1, 2.0, 0.7)):
    eta_test = Z_test / p_test
    direct = DirectAmplitude(p_test, Z_test, eta_test)
    plane = DirectAmplitude(p_test, Z_test, 0.0)
    ratios = []
    for angle in (0.4, 1.2, 2.5):
        value = direct(k_test, angle)
        formula = closed_amplitude(p_test, Z_test, eta_test, k_test, angle)
        error = abs(value / formula - 1)
        largest_error = max(largest_error, error)
        assert error < 1e-6
        ratios.append(abs(value / plane(k_test, angle))**2)
    # Coulomb and plane waves share the angular shape, not the size.
    assert np.ptp(ratios) / np.mean(ratios) < 1e-6
    assert abs(np.mean(ratios) - 1) > 0.01

# Final state against its partial-wave sum with incoming-wave phases.
p_test, r_test, cosine = 1.3, 3.0, 0.35
eta_test = 1 / p_test
phase = p_test * r_test
state = (mp.exp(mp.pi * eta_test / 2) * mp.gamma(1 + 1j * eta_test)
         * mp.exp(1j * phase * cosine)
         * mp.hyp1f1(-1j * eta_test, 1, -1j * phase * (1 + cosine)))
partial_sum = mp.mpc(0)
for l in range(25):
    sigma = mp.arg(mp.gamma(l + 1 - 1j * eta_test))
    partial_sum += ((2 * l + 1) * mp.mpc(0, 1)**l * mp.exp(-1j * sigma)
                    * mp.re(mp.coulombf(l, -eta_test, phase)) / phase
                    * mp.legendre(l, cosine))
assert abs(partial_sum / state - 1) < 1e-8


def multipole_coefficient(p):
    """Coefficient of (v/c) cos(theta) from p-d interference, Z = 1."""
    r, weight = gauss(200, 0.0, 36.0)
    eta = 1 / p
    radial = []
    for l in (1, 2):
        wave = np.array([float(mp.re(mp.coulombf(l, -eta, p * s)))
                         for s in r]) / (p * r)
        radial.append(np.sum(weight * r**(l + 1) * np.exp(-r) * wave))
    shift = float(mp.arg(mp.gamma(3 - 1j * eta))
                  - mp.arg(mp.gamma(2 - 1j * eta)))
    omega = (p**2 + 1) / 2
    return 2 * omega * np.cos(shift) * radial[1] / (radial[0] * p)


photon_ev, low_photon_ev = 500.0, 20.0
turnover_ev = 8 * BINDING_EV / 3
multipole_rows = []
for energy in (1.1 * BINDING_EV, low_photon_ev, turnover_ev, photon_ev):
    kinetic = energy - BINDING_EV
    coefficient = multipole_coefficient(np.sqrt(2 * kinetic / HARTREE_EV))
    assert abs(coefficient - 4) < 1e-6
    # The sin^2(theta) average of cos^2(theta), by quadrature.
    x, weight = gauss(8, -1.0, 1.0)
    mean_square = (np.sum(weight * (1 - x**2) * x**2)
                   / np.sum(weight * (1 - x**2)))
    electron = coefficient * mean_square * 2 * kinetic
    assert abs(electron - 1.6 * kinetic) < 1e-6 * energy
    multipole_rows.append((energy, coefficient, electron, energy - electron))
assert multipole_rows[0][3] > 0 and multipole_rows[1][3] > 0
assert abs(multipole_rows[2][3]) < 1e-5 * turnover_ev
assert multipole_rows[3][3] < 0

# Main example: angular averages of the directly integrated amplitude.
kinetic_ev = photon_ev - BINDING_EV
p = np.sqrt(2 * kinetic_ev / HARTREE_EV)
omega = photon_ev / HARTREE_EV
beta = p / C_AU
example = DirectAmplitude(p, 1.0, 1 / p)


def angular_averages(c):
    """Mean cos(theta) and forward fraction at light speed c."""
    back_x, back_w = gauss(10, -1.0, 0.0)
    front_x, front_w = gauss(10, 0.0, 1.0)
    back = back_w * np.array([abs(example(omega / c, np.arccos(s)))**2
                              for s in back_x])
    front = front_w * np.array([abs(example(omega / c, np.arccos(s)))**2
                                for s in front_x])
    total = back.sum() + front.sum()
    mean = (np.sum(back * back_x) + np.sum(front * front_x)) / total
    return mean, front.sum() / total


mean_cos, forward_fraction = angular_averages(C_AU)
momentum_factor = mean_cos * p * C_AU / (p**2 / 2)
mean_cos_2c, _ = angular_averages(2 * C_AU)
momentum_factor_2c = mean_cos_2c * p * 2 * C_AU / (p**2 / 2)
assert abs(momentum_factor / 1.6 - 1) < beta**2
# The remainder must fall as 1/c^2.
remainder_ratio = (momentum_factor - 1.6) / (momentum_factor_2c - 1.6)
assert 3.5 < remainder_ratio < 4.5
fraction_first_order = 0.5 + 0.75 * beta
assert abs(forward_fraction - fraction_first_order) < 2 * beta**3

peak = minimize_scalar(
    lambda s: -abs(example(omega / C_AU, np.arccos(s)))**2,
    bounds=(-0.5, 0.5), method="bounded", options={"xatol": 1e-7})
assert abs(peak.x - 2 * beta) < 6 * beta**3

electron_mean = 1.6 * kinetic_ev
ion_mean = photon_ev - electron_mean
wavelength = const.h * const.c / (photon_ev * const.e) * 1e10

print("HYDROGEN 1s, 500 eV PHOTON")
print(f"photon energy: {photon_ev:.1f} eV")
print(f"photon wavelength: {wavelength:.3f} angstrom")
print(f"binding energy, infinite nuclear mass: {BINDING_EV:.4f} eV")
print(f"electron kinetic energy E: {kinetic_ev:.3f} eV")
print(f"electron momentum p: {p:.4f} atomic units")
print(f"electron momentum p: {p * C_AU * HARTREE_EV:.0f} eV/c")
print(f"v/c: {beta:.5f} (no unit)")
print(f"asymmetry coefficient 4v/c: {4 * beta:.5f} (no unit)")
print(f"photon momentum: {photon_ev:.1f} eV/c")
print(f"mean forward electron momentum, 8E/5c: {electron_mean:.2f} eV/c")
print(f"mean ion momentum along beam: {ion_mean:.2f} eV/c")
print(f"mean cos(theta), first order: {0.8 * beta:.6f} (no unit)")
print(f"mean cos(theta), direct integral: {mean_cos:.6f} (no unit)")
print(f"c<p_parallel>/E, direct integral: {momentum_factor:.6f} (no unit)")
print(f"same with c doubled: {momentum_factor_2c:.6f} (no unit)")
print(f"ratio of the two remainders: {remainder_ratio:.3f} (no unit)")
print(f"forward fraction, first order: {fraction_first_order:.5f} (no unit)")
print(f"forward fraction, direct: {forward_fraction:.5f} (no unit)")
print(f"peak angle, first order: {np.degrees(np.arccos(2*beta)):.2f} degrees")
print(f"peak angle, direct: {np.degrees(np.arccos(peak.x)):.2f} degrees")
print("MULTIPOLE CHECK: p-d INTERFERENCE")
for energy, coefficient, electron, ion in multipole_rows:
    ion_shown = 0.0 if abs(ion) < 5e-4 else ion
    print(f"photon {energy:.3f} eV: coefficient {coefficient:.7f} (no unit), "
          f"electron {electron:.3f} eV/c, ion {ion_shown:.3f} eV/c")
print(f"turnover photon energy 8I/3: {turnover_ev:.3f} eV")
print(f"turnover electron energy 5I/3: {5 * BINDING_EV / 3:.3f} eV")
print(f"largest closed-amplitude error: {largest_error:.1e} (relative)")
print("done: every assertion held")
```

It prints:

```
HYDROGEN 1s, 500 eV PHOTON
photon energy: 500.0 eV
photon wavelength: 24.797 angstrom
binding energy, infinite nuclear mass: 13.6057 eV
electron kinetic energy E: 486.394 eV
electron momentum p: 5.9791 atomic units
electron momentum p: 22296 eV/c
v/c: 0.04363 (no unit)
asymmetry coefficient 4v/c: 0.17453 (no unit)
photon momentum: 500.0 eV/c
mean forward electron momentum, 8E/5c: 778.23 eV/c
mean ion momentum along beam: -278.23 eV/c
mean cos(theta), first order: 0.034905 (no unit)
mean cos(theta), direct integral: 0.034898 (no unit)
c<p_parallel>/E, direct integral: 1.599652 (no unit)
same with c doubled: 1.599913 (no unit)
ratio of the two remainders: 4.000 (no unit)
forward fraction, first order: 0.53272 (no unit)
forward fraction, direct: 0.53269 (no unit)
peak angle, first order: 84.99 degrees
peak angle, direct: 85.02 degrees
MULTIPOLE CHECK: p-d INTERFERENCE
photon 14.966 eV: coefficient 4.0000000 (no unit), electron 2.177 eV/c, ion 12.789 eV/c
photon 20.000 eV: coefficient 4.0000000 (no unit), electron 10.231 eV/c, ion 9.769 eV/c
photon 36.282 eV: coefficient 4.0000000 (no unit), electron 36.282 eV/c, ion 0.000 eV/c
photon 500.000 eV: coefficient 4.0000000 (no unit), electron 778.231 eV/c, ion -278.231 eV/c
turnover photon energy 8I/3: 36.282 eV
turnover electron energy 5I/3: 22.676 eV
largest closed-amplitude error: 6.1e-12 (relative)
done: every assertion held
```
